Lattice Trapping of a Film Crack by Tracking Metastable Equilibria

**One bond on a soft support**

Take a single bond of stiffness κ. Its lower end is fixed, and its upper end is pulled by a spring of stiffness k′ whose far end is displaced by X. The bond snaps when its opening δ reaches δ_c, and it re-forms if δ falls below δ_c again. While it is intact, the forces balance:

κδ = k′(X − δ), so δ = X k′/(κ + k′).

Once it is broken, the spring is slack and δ = X. The intact state therefore survives up to X₊, and the broken state survives down to X₋, where

X₊ = δ_c(1 + κ/k′), X₋ = δ_c.

The intact state has the energy of two springs in series, ½X²κk′/(κ + k′). The broken state has the energy w = ½κδ_c² spent on the bond. They are equal at

X_G² = δ_c²(κ + k′)/k′ = X₊X₋.

The load of equal energy is the geometric mean of the two limits. Between the limits both states are local minima, so knowing which is lower does not tell us whether the bond breaks.

This is also what goes wrong with the naive scheme for a crack, which compares the energies with N and N + 1 broken bonds and advances the crack as soon as the second is lower. That scheme puts the start of motion at the Griffith load, where the two energies are equal. It compares end states and never looks at the path between them.

A first repair is to raise the load in small steps and relax the bonds after each. This finds where a state is lost, but not the unstable state that sets the barrier. On the path joining the two minima the bond sits at δ_c while its force f falls from κδ_c to zero. The load on that path is X = δ_c + f/k′, which decreases from X₊ to X₋. A scheme that follows the whole path must be free to turn the load back.

**The film and its crack line**

Consider a film under tensile thermal misfit strain ε, seen from above as a square lattice of spacing d. Each site has one displacement v, in the direction in which the crack opens. Bonds across the crack direction have stiffness κ, bonds along it gκ, and each site is tied to the substrate by a spring ηκ. Each lattice bond stands for the whole film thickness, so the crack front is straight through the film. Only the bonds in one row, the crack line, may break.

Let n count columns along the crack and j = 0, 1, 2, … rows away from it. The lower flank mirrors the upper one, so the crack bond has opening δ_n = dε + 2v_{n,0}. The energy is

E = 2 Σ [½κ(dε + v_{n,j+1} − v_{n,j})² + ½gκ(v_{n+1,j} − v_{n,j})² + ½ηκ v_{n,j}²] + Σ φ(δ_n).

Displacements that break the mirror symmetry by moving both flanks the same way do not change δ_n. Their energy is a positive quadratic form, so they cause no instability.

The crack bond force f = dφ/dδ rises as κδ up to δ_p, then falls linearly to zero at δ_f = mδ_p. The falling slope has magnitude

k_t = κδ_p/(δ_f − δ_p) = κ/(m − 1).

The work of separation per column is the triangle under this curve:

w = ½κδ_pδ_f = ½κδ_c², with δ_c² = δ_pδ_f.

The limit m → 1 is the snapping bond. The law is single-valued, so bonds can heal.

In the interior rows the misfit force on a site from the bond above cancels that from the bond below. In the surface row a force κdε − f_n remains, pulling the flank open. If P is the surface compliance of one flank, v₀ = P(κdε − f). With Q = 2P for the two flanks,

δ + Qf(δ) = ε(d + Qκd),

where Qκd means Q acting on a vector with all entries κd. The film is now condensed onto the crack line without approximation.

**Following the equilibria**

Label every crack bond as intact, softening or broken. In each regime the force is linear, f = cδ + e, with (c, e) equal to (κ, 0), (−k_t, k_tδ_f) or (0, 0). With C the diagonal matrix of the slopes c,

(1 + QC)δ = ε(d + Qκd) − Qe.

For fixed labels the openings are δ = p + εr, a straight segment. This gives the scheme:

1. Start at zero load with a row of permanently cut bonds as a notch, and all other bonds intact.
2. Solve for p and r. For each bond find the load at which it reaches an end of its regime, and go to the first such load in the current direction.
3. Relabel that bond and solve again.
4. Choose the sign of the next load change so that this bond moves into its new regime. Return to step 2.

Step 4 takes the path round the folds, where changing the load further in the same direction would lose the equilibrium. The force law is continuous, so segments join. No load increment has to be chosen, and the turning loads come out as events. A state is a strict local minimum if its Hessian Q⁻¹ + C has positive eigenvalues only.

**Why the interval contains the Griffith load**

Let all bonds behind the tip be broken and all bonds ahead intact, with the ends of the crack line far away. Then e = 0 and every opening is proportional to ε. Let the first intact bond have opening αε, and let βε be its opening after it is cut at fixed load. Everything else acts on this bond as a linear spring of some stiffness k′ > 0, which is slack at βε. Force balance on the intact bond gives

κα = k′(β − α), so R ≡ β/α = 1 + κ/k′ > 1.

This is the single bond again, with X = βε. Before the cut the energy, up to a constant common to both states, is

½k′(β − α)²ε² + ½κα²ε² = ½κα(β − α)ε² + ½κα²ε² = ½καβε².

After the cut it is w. Equality defines the Griffith strain:

ε_G² = δ_c²/(αβ).

The tip bond starts to soften at αε₊ = δ_p. By translation, the last broken bond also has opening βε, so it starts to heal at βε₋ = δ_f. Hence

ε₊ε₋ = δ_pδ_f/(αβ) = ε_G², ε₊/ε₋ = βδ_p/(αδ_f) = R/m,

ε± = ε_G (R/m)^(±1/2).

For 1 ≤ m < R the interval is finite and contains ε_G.

This assumes that no other bond leaves its regime first. The stiffness matrix is positive definite with no positive off-diagonal entries, so its inverse has no negative entries. Cutting the tip bond amounts to applying an opening force at the tip, so no opening decreases. The new pattern is the old one shifted by one site, so openings cannot increase from the broken side towards the intact side. Bonds further back are at least as open as the last broken one, and bonds further ahead at most as open as the first intact one. The two bonds at the tip set the limits.

A softening tip bond has total stiffness k′ − k_t. Since k′ = κ/(R − 1) and k_t = κ/(m − 1), this is negative for m < R, and the state is unstable. Above ε₊ the tip bond must break, and by translation the next bond meets the same condition, so the crack runs.

**The trapping ratio**

Let H be the crack-line stiffness with the tip bond intact. The compliance of H at the tip is 1/(κ + k′), so removing the bond multiplies det H by

1 − κ/(κ + k′) = k′/(κ + k′) = 1/R.

Now cut all bonds of a long ring one after another. Apart from the first and last few cuts, whose number does not grow with the ring, each cut gives the same factor. The uncut and fully cut rings are both translation invariant, so their determinants are products over wave numbers q. Per bond,

ln R = ⟨ln(1 + κ/S(q))⟩,

where the average runs over q and S(q) is the stiffness of the film against an opening wave.

To find S, let v vary as ρ^j with 0 < ρ < 1. Balance in the interior rows requires

ρ + 1/ρ = 2 + Ω, Ω = 2g(1 − cos q) + η.

The surface force per unit displacement of one flank is κ(1 + Ω − ρ) = κ(1/ρ − 1). The same force moves both flanks, so the opening is twice as large and S = κ(1 − ρ)/(2ρ). Then

1 + κ/S = (1 + ρ)/(1 − ρ),

[(1 + ρ)/(1 − ρ)]² = (ρ + 1/ρ + 2)/(ρ + 1/ρ − 2) = (4 + Ω)/Ω.

Both 4 + Ω and Ω have the form A − 2g cos q, with A₄ = 2g + η + 4 and A₀ = 2g + η. Write

A − 2g cos q = (g/z)(1 − z e^{iq})(1 − z e^{−iq}), z + 1/z = A/g, 0 < z < 1.

The logarithms of the last two factors are power series in e^{±iq} without a constant term, so they average to zero. The mean logarithm is ln(g/z), with g/z = ½[A + √(A² − 4g²)]. Therefore

R² = [A₄ + √(A₄² − 4g²)]/[A₀ + √(A₀² − 4g²)].

For a weak substrate spring, η → 0, the denominator is 2g and the numerator is 2g + 4 + 4√(1 + g) = 2(1 + √(1 + g))². This leaves

R = (1 + √(1 + g))/√g.

A film that is stiff along the crack (large g) spreads the load over many bonds, and R approaches 1. A small g concentrates the opening step at one bond and strengthens the trapping.

**The Griffith strain from the far field**

One advance replaces a column of unbroken film far ahead by a column of cracked film far behind. Far ahead the crack bond carries κdε at opening dε. Far behind it carries nothing, and the opening is

D = dε + 2dερ₀/(1 − ρ₀) = dε(1 + ρ₀)/(1 − ρ₀) = dε√((4 + η)/η),

with ρ₀ the value of ρ at q = 0. As the bond force falls linearly from κdε to zero, the film releases ½κdε(D − dε). The bond's own stored energy ½κ(dε)² brings the total to ½κdεD. Setting this equal to ½κδ_c² gives

ε_G² = (δ_c/d)² √(η/(4 + η)).

For a film of thickness h, modulus E and work of separation Γ per crack area, κ = Eh and w = Γhd, so δ_c² = 2Γd/E. The substrate spring defines a relief length ℓ through η = (d/ℓ)². For ℓ ≫ d the root is d/(2ℓ), and

ε_G² = Γ/(Eℓ).

The lattice spacing has dropped out of the Griffith strain. The discreteness of the lattice still matters, because R tends to a value above 1 in the same limit, so bonds with m < R still trap the crack.

**The barrier**

Let the tip opening x vary while the rest relaxes. The force opposing advance is f(x) − k′(βε − x). It is zero at x = αε, climbs with slope κ + k′ to

r_p = (κ + k′)δ_p(1 − ε/ε₊)

at δ_p, and falls with slope k_t − k′ to zero at the unstable state. The barrier is the triangle under it:

ΔE = ½r_p²[1/(κ + k′) + 1/(k_t − k′)].

Insert κ + k′ = κR/(R − 1) and k_t − k′ = κ(R − m)/[(m − 1)(R − 1)]. The bracket becomes m(R − 1)²/[κR(R − m)]. With ½κmδ_p² = w,

ΔE = w R/(R − m) · (1 − ε/ε₊)².

The barrier vanishes at ε₊, as it must. At ε_G, where ε/ε₊ = √(m/R), it is w(√R − √m)/(√R + √m).

**What the tracked lattice shows**

The scheme was run on a lattice of 140 columns with 80 rows per flank, g = 0.2917 and η = 0.01, for which R = 3.611. With m = 2 the tracked limits are 0.744 and 1.344 times ε_G, and their ratio agrees with R/m = 1.805. With almost snapping bonds, m = 1.001, they are 0.527 and 1.899. For m = 2 at the Griffith load, total energies give a barrier of 0.1466w, as does the formula. The unstable state has exactly one negative Hessian eigenvalue, so it is a saddle.

Overdamped relaxation tests the pinning itself. A crack of 68 broken bonds, with m = 2, was prepared at ε_G and moved to a new load. At 1.02ε₋ and at 0.98ε₊ it did not move. At 0.98ε₋ it closed completely, and at 1.02ε₊ it ran through all 72 remaining bonds.

For m > R the total stiffness k′ − k_t is positive, so a softening tip bond can be stable and the formula no longer applies. The tracking still works. At m = 5 it finds limits of 0.987 and 1.013 times ε_G. The interval survives in this case, but it is narrow.

**A cooled film**

Take rough values in the regime of GaAs on silicon: E = 120 GPa, shear modulus 35 GPa, d = 0.20 nm, Γ = 1.5 J/m², h = 3 µm, expansion mismatch 3 × 10⁻⁶ per K, and cooling by 600 K from a stress-free growth temperature. The relief length is set to ℓ = 2h = 6 µm, a rough choice for film and substrate of similar stiffness. The softening ratio m = 2 is chosen to show the trapping clearly and is not an estimate for GaAs, as the last section explains. Results are given to about three figures so that the arithmetic can be followed; the inputs support one or two. The thermal strain is

3 × 10⁻⁶ × 600 = 0.18 %, or 216 MPa.

The Griffith strain is

ε_G = √[1.5/(120 × 10⁹ × 6 × 10⁻⁶)] = 0.144 %,

reached after cooling by 481 K. With g = 35/120 = 0.292 the trapping ratio is R = 3.96, and √(R/m) = 1.41. The crack is pinned from 0.103 % to 0.203 %, that is, from 342 K to 677 K of cooling, or 123 to 244 MPa. At full cooling the film is past the Griffith point, yet a straight crack in this model stays where it is.

The same result can be read as a thickness. At fixed thermal strain, ε_G² = Γ/(2Eh) gives a Griffith thickness

h_G = 1.5/[2 × 120 × 10⁹ × (0.0018)²] = 1.93 µm.

R hardly depends on h here, so the window runs from h_G m/R = 0.98 µm to h_G R/m = 3.82 µm.

**How far this carries to a real film**

A thickness of a few micrometres is the right rough scale for thermal cracking of GaAs on silicon, but that does not test the trapping, because real onset also depends on flaws. The pinned window depends strongly on the bond law. With m = 2 the bonds carry a peak stress of 30 GPa at 25 % strain, and at the advance limit the flanks at the tip are sheared by 0.37, well outside the range where harmonic springs can be trusted. At the same stiffness and Γ, a lower peak stress means a larger m. The advance limit ε_G√(R/m) falls below the thermal strain of 0.18 % once m exceeds R(0.144/0.18)² ≈ 2.5, that is, once the peak stress is below about 27 GPa. A crack in the 3 µm film would then run. Below about 21 GPa, m exceeds R and the formula no longer applies. The limits must then be tracked for the given m and η; the narrow interval found above for m = 5 holds for that lattice only. A more realistic smooth law, f = κδ exp(−δ/λ), has the same stiffness and Γ if λ = δ_c/√2 = 0.05 nm. Its peak stress is E(λ/d) exp(−1) = 11 GPa, well below both values. With this law, a straight crack in the model moves close to ε_G. The window found for m = 2 therefore illustrates strong trapping and is not a prediction for GaAs. Changing the shear modulus by ∓30 % moves R to 4.64 or 3.53, a smaller effect. A mismatch 15 % larger raises the thermal strain to 0.207 %, just above the advance limit, so even within the model this film has little margin.

Temperature is the second reservation. Count one bond per 0.57 nm of film thickness, about the spacing on a GaAs (110) plane for d = 0.20 nm. At the thermal strain the barrier, divided by the number of bonds through the film, is then 0.028 eV, close to k_BT = 0.026 eV at 300 K. With a rough attempt rate ν = 10¹³ per second, the barrier crossed once in an hour follows from ν t exp(−ΔE/k_BT) = 1:

ΔE = k_BT ln(νt) = 0.99 eV.

A front that had to advance in unison across about 5300 bonds would face about 150 eV and would not move. A real front can advance by kinks, a few bonds at a time, and their barrier is not computed here. The limits are therefore athermal ones and do not predict a lifetime.

The lower limit also requires clean surfaces that can rejoin. If the surfaces reconstruct or oxidise, healing is lost and the crack simply stays open below ε₋. Plastic flow, chemical attack at the tip and the second in-plane displacement are left out as well. A rough tunnelling crossover comes from equating the tunnelling factor exp(−2πΔ/hν), for an energy Δ below the top of a parabolic barrier of frequency ν, with exp(−Δ/k_BT). This gives T = hν/(2πk_B) = 76 K, with h here Planck's constant, so at 300 K thermal crossing dominates in this estimate.

Computed values

```
LATTICE TESTS (strain in units of Griffith strain)
g=0.2917 eta=0.01 m=1.001: tracked 0.52653 to 1.89923, R/m=3.60707
g=0.2917 eta=0.01 m=2.000: tracked 0.74425 to 1.34363, R/m=1.80534
g=1.0000 eta=0.05 m=1.500: tracked 0.83163 to 1.20246, R/m=1.44591
R, closed form / wave-number average: 3.610681 / 3.610681
m=5 (beyond R), tracked: 0.987118 to 1.013050
energy change on advance at Griffith load / w: 2.1e-07
barrier/w at 1.0 eps_G: energies 0.146623, formula 0.146623
barrier/w at 1.1 eps_G: energies 0.073702, formula 0.073702
lowest Hessian eigenvalue, well / saddle: 0.0530 / -0.5337
bonds gained at 0.98, 1.02 eps_minus; 0.98, 1.02 eps_plus: [-68, 0, 0, 72]
largest off-line stretch / peak-force opening: 0.678
EXAMPLE INPUTS (rough, GaAs-on-Si regime)
film modulus, shear modulus: 120, 35 GPa
lattice spacing, bond pitch through film: 0.20, 0.57 nm
work of separation: 1.50 J/m2
film thickness, relief length: 3.0, 6.0 um
expansion mismatch: 3.0 ppm/K; cooling: 600 K
softening ratio m: 2.0
EXAMPLE RESULTS
g: 0.2917; eta: 1.111e-09; R: 3.9559; R for eta=0: 3.9561
delta_c, delta_p, delta_f: 0.0707, 0.0500, 0.1000 nm
thermal strain: 0.180 %; stress 216 MPa
healing limit: strain 0.1026 %, stress 123.2 MPa, cooling 342 K
Griffith: strain 0.1443 %, stress 173.2 MPa, cooling 481 K
advance limit: strain 0.2030 %, stress 243.6 MPa, cooling 677 K
snapping bonds (m=1): strain 0.0726 to 0.2871 %
thickness at full thermal strain, healing / Griffith / advance: 0.98 / 1.93 / 3.82 um
NEGLECTED EFFECTS
peak bond stress, m=2: 30.0 GPa; at m=R: 21.3 GPa
R for shear modulus -30 % / +30 %: 4.642 / 3.531
thermal strain for mismatch -15 % / +15 %: 0.153 / 0.207 %
peak bond strain: 0.250; flank shear at advance limit: 0.369
work per bond: 1.067 eV; bonds through film: 5263
barrier per bond at Griffith / thermal strain: 0.1802 / 0.0277 eV
front in unison, barrier at thermal strain: 146 eV
kT at 300 K: 0.0259 eV; barrier crossed in 1 h at 1e13/s: 0.986 eV
rough tunnelling crossover for 1e13/s: 76 K
```
